# Near-field energy transfer from a dipole emitter to a lossy metal: a numerical check

```python
"""Energy transfer from a dipole emitter in vacuum to a metal half-space.
Result under test, as k*d -> 0 at fixed eps with Im(eps) > 0
(k*d << 1 alone is not enough at low loss, where surface plasmons
can dominate the absorption):
  rate = Im(beta)*(mu_par^2 + 2*mu_perp^2)/(16*pi*eps0*hbar*d^3)
  beta = (eps-1)/(eps+1)
eps: metal permittivity (time factor exp(-i*omega*t)); d: emitter height;
mu: transition dipole; k = omega/c; theta: dipole angle from the normal.
Rates called 'relative' are divided by the free-space radiative rate.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def surface_factor(eps):
    return (eps - 1) / (eps + 1)


def near_field_relative(eps, kd, cos2):
    return 3 * surface_factor(eps).imag * (1 + cos2) / (16 * kd**3)


def image_charge_sum(length, theta, d):
    """p.E_reflected/beta for charges +-1/length (4 pi eps0 = 1, p = 1)."""
    axis = np.array([np.sin(theta), 0.0, np.cos(theta)])
    centre = np.array([0.0, 0.0, d])
    charges = [(s / length, centre + s * length * axis / 2) for s in (1, -1)]
    mirror = np.array([1.0, 1.0, -1.0])
    return sum(qa * qb / np.linalg.norm(ra - mirror * rb)
               for qa, ra in charges for qb, rb in charges)


def joule_power(eps, theta, depth):
    """Power absorbed below a given depth; d = p = omega = 4 pi eps0 = 1."""
    x, wx = gauss(0, 1, 40)
    y, wy = gauss(0, 1, 60)
    phi = 2 * np.pi * np.arange(8) / 8
    X, Y, PHI = np.meshgrid(x, y, phi, indexing="ij")
    h = (1 + depth) / X
    rho = h * Y / (1 - Y)
    volume = (rho * (1 + depth) / X**2 * h / (1 - Y)**2
              * wx[:, None, None] * wy[None, :, None] * 2 * np.pi / 8)
    r = np.sqrt(rho**2 + h**2)
    n = np.array([rho * np.cos(PHI), rho * np.sin(PHI), -h]) / r
    p = np.array([np.sin(theta), 0.0, np.cos(theta)])
    pn = np.tensordot(p, n, axes=1)
    field = (3 * n * pn - p[:, None, None, None]) / r**3
    field = field * 2 / (eps + 1)
    integral = np.sum(volume * np.sum(np.abs(field)**2, axis=0))
    return 0.5 * eps.imag / (4 * np.pi) * integral


def fresnel(eps, sz1, sz2):
    rp = (eps * sz1 - sz2) / (eps * sz1 + sz2)
    rs = (sz1 - sz2) / (sz1 + sz2)
    return rp, rs


def retarded(eps, kd, n=400):
    """Relative rates: absorbed (perp, par), radiated upward (perp, par)."""
    w, ww = gauss(0, 1, n)
    rp, rs = fresnel(eps, w, np.sqrt(eps - 1 + w**2 + 0j))
    phase = np.exp(2j * kd * w)
    up_perp = 0.75 * np.sum(ww * (1 - w**2) * abs(1 + rp * phase)**2)
    up_par = 0.375 * np.sum(ww * (abs(1 + rs * phase)**2
                                  + w**2 * abs(1 - rp * phase)**2))
    loss_p, loss_s = 1 - abs(rp)**2, 1 - abs(rs)**2
    abs_perp = 0.75 * np.sum(ww * (1 - w**2) * loss_p)
    abs_par = 0.375 * np.sum(ww * (loss_s + w**2 * loss_p))
    u, wu = gauss(0, np.arcsinh(45 / (2 * kd)), n)
    t = np.sinh(u)
    wt = wu * np.cosh(u) * np.exp(-2 * kd * t)
    rp, rs = fresnel(eps, 1j * t, np.sqrt(eps - 1 - t**2 + 0j))
    abs_perp += 1.5 * np.sum(wt * (1 + t**2) * rp.imag)
    abs_par += 0.75 * np.sum(wt * (rs.imag + t**2 * rp.imag))
    return np.array([abs_perp, abs_par, up_perp, up_par])


def orientation_mean(perp, par):
    return (perp + 2 * par) / 3


def nonlocal_ratio(eps, energy, plasma, damping, hv, d, n=2000):
    """Near-field rate with nonlocal metal / local rate (eV, nm)."""
    background = eps + plasma**2 / (energy * (energy + 1j * damping))
    x, wx = np.polynomial.laguerre.laggauss(24)
    phi, wphi = gauss(0, np.pi / 2, n)
    kv = hv * (x / (2 * d))[:, None] / np.cos(phi)[None, :]
    shifted = energy + 1j * damping
    g = 1 - shifted / (2 * kv) * np.log((shifted + kv) / (shifted - kv))
    a = 1j * damping / energy
    eps_long = background + 3 * plasma**2 / kv**2 * (1 + a) * g / (1 + a * g)
    z = 2 / np.pi * np.sum(wphi / eps_long, axis=1)
    reflected = (1 - z) / (1 + z)
    return (np.sum(wx * x**2 * reflected.imag)
            / (2 * surface_factor(eps).imag))


# Boundary conditions of the image-charge potentials
e, rho_s, z_s, d_s = sp.symbols("e rho z d", positive=True)
source = 1 / sp.sqrt(rho_s**2 + (z_s - d_s)**2)
image = 1 / sp.sqrt(rho_s**2 + (z_s + d_s)**2)
above = source - (e - 1) / (e + 1) * image
below = 2 / (e + 1) * source
assert sp.simplify((above - below).subs(z_s, 0)) == 0
jump = sp.diff(above, z_s) - e * sp.diff(below, z_s)
assert sp.simplify(jump.subs(z_s, 0)) == 0

# Example inputs: chosen values and rough optical values of gold
energy = 2.4
eps = -3.7 + 2.8j
d_nm = 5.0
lifetime_ns = 10.0
plasma_eV, damping_eV, fermi_speed = 9.0, 0.07, 1.4e6
emitter_length, height_spread, temperature = 1.0, 0.5, 300.0
beta = surface_factor(eps)

# Reflected field from explicit charges, and power absorbed in the metal
for theta in (0.0, 0.7, np.pi / 2):
    angular = 1 + np.cos(theta)**2
    assert abs(image_charge_sum(0.01, theta, 1.0) / (angular / 8) - 1) < 2e-4
    for metal in (eps, -12 + 1j, 2 + 3j):
        work = 0.5 * surface_factor(metal).imag * angular / 8
        assert abs(joule_power(metal, theta, 0.0) / work - 1) < 1e-6
        deep = joule_power(metal, theta, 0.8) / work
        assert abs(deep * 1.8**3 - 1) < 1e-6

# Quantum decay into an oscillator bath against classical absorbed power
# (hbar = mass = 1, emitter frequency 1, transition dipole 1)
bath = np.linspace(0.5, 1.5, 1000)
spacing = bath[1] - bath[0]
c2 = 0.005 * spacing / np.pi
H = np.diag(np.concatenate(([1.0], bath)))
H[0, 1:] = H[1:, 0] = np.sqrt(c2 / (2 * bath))
levels, vectors = np.linalg.eigh(H)
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * levels * t)))**2
            for t in (100.0, 400.0)]
quantum_rate = np.log(survival[0] / survival[1]) / 300.0
response = np.sum(c2 / (bath**2 - 1 - 0.01j))
classical_rate = 0.5 * 2.0**2 * response.imag
# tolerance: finite bath width and smoothing each cost below one percent
assert abs(quantum_rate / classical_rate - 1) < 0.02

# Retarded integrals against a retarded image dipole at a near-perfect mirror
x = 0.6
rates = retarded(1e10j, x / 2)
along = 2 * (1 / x**3 - 1j / x**2) * np.exp(1j * x)
across = (1 / x + 1j / x**2 - 1 / x**3) * np.exp(1j * x)
assert abs(rates[0] + rates[2] - (1 + 1.5 * along.imag)) < 2e-3
assert abs(rates[1] + rates[3] - (1 - 1.5 * across.imag)) < 2e-3

# Near-field law and its first retardation correction
omega = energy * const.e / const.hbar
k_nm = omega / const.c * 1e-9
R = (beta * eps / (eps + 1)).imag / beta.imag
kd_small = k_nm * 0.05
small = retarded(eps, kd_small)
for value, cos2, coefficient in ((small[0], 1, 1 + R), (small[1], 0, R)):
    excess = value / near_field_relative(eps, kd_small, cos2) - 1
    assert abs(excess) < 1e-4
    assert abs(excess / (2 * kd_small**2 * coefficient) - 1) < 0.03

# Worked example in SI units
gamma0 = 1e9 / lifetime_ns
mu = np.sqrt(3 * np.pi * const.epsilon_0 * const.hbar * const.c**3
             * gamma0 / omega**3)
unit_rate = (beta.imag * mu**2 / (16 * np.pi * const.epsilon_0
             * const.hbar * (d_nm * 1e-9)**3))
rate_perp, rate_par = 2 * unit_rate, unit_rate
rate_mean = orientation_mean(rate_perp, rate_par)
kd = k_nm * d_nm
assert abs(rate_mean / gamma0 / (beta.imag / (4 * kd**3)) - 1) < 1e-9
depth90 = d_nm * (0.1**(-1 / 3) - 1)
heat_left = joule_power(eps, 0.0, depth90 / d_nm) / joule_power(eps, 0.0, 0)
assert abs(heat_left - 0.1) < 1e-6

# Size of neglected effects
hv = const.hbar / const.e * fermi_speed * 1e9
metal_args = (eps, energy, plasma_eV, damping_eV)
assert abs(nonlocal_ratio(*metal_args, hv / 100, d_nm) - 1) < 0.01
nonlocal_5 = nonlocal_ratio(*metal_args, hv, d_nm)
nonlocal_shift = abs(nonlocal_ratio(*metal_args, hv, d_nm, 4000)
                     / nonlocal_5 - 1)
full_5 = retarded(eps, kd)
mesh_shift = np.max(abs(retarded(eps, kd, 200) / full_5 - 1))
assert mesh_shift < 1e-6 and nonlocal_shift < 1e-3
length_ratio = image_charge_sum(emitter_length, 0.0, d_nm) * 4 * d_nm**3
spread_ratio = 0.5 * sum((1 + s * height_spread / d_nm)**-3 for s in (1, -1))
varied = [surface_factor(complex(eps.real * a, eps.imag * b)).imag / beta.imag
          for a, b in ((0.9, 1), (1.1, 1), (1, 0.9), (1, 1.1))]
thermal = np.exp(-energy * const.e / (const.k * temperature))

print(f"Photon energy: {energy:.2f} eV")
print(f"Vacuum wavelength: {2 * np.pi / k_nm:.1f} nm")
print(f"Gold permittivity (rough): {eps.real:.1f} + {eps.imag:.1f}i")
print(f"Height d: {d_nm:.1f} nm;  k*d: {kd:.5f}")
print(f"beta: {beta.real:.4f} + {beta.imag:.4f}i")
print(f"Radiative lifetime (chosen): {lifetime_ns:.1f} ns")
print(f"Free-space radiative rate: {gamma0:.3e} 1/s")
print(f"Transition dipole: {mu / const.e * 1e9:.4f} e nm")
print(f"Transfer rate, perpendicular: {rate_perp:.3e} 1/s")
print(f"Transfer rate, parallel: {rate_par:.3e} 1/s")
print(f"Transfer rate, orientation mean: {rate_mean:.3e} 1/s")
print(f"Mean transfer rate / radiative rate: {rate_mean / gamma0:.1f}")
print(f"Transfer time 1/mean rate: {1e12 / rate_mean:.2f} ps")
print(f"Depth holding 90% of the absorbed power: {depth90:.2f} nm")
print("Relative rates, orientation mean; N = nonlocal/local near field")
print("d(nm)  law      retarded  law/ret.  upward  yield   N")
for d in (2.0, 5.0, 10.0, 20.0, 40.0):
    law = beta.imag / (4 * (k_nm * d)**3)
    full = retarded(eps, k_nm * d)
    absorbed = orientation_mean(full[0], full[1])
    upward = orientation_mean(full[2], full[3])
    ratio_n = nonlocal_ratio(*metal_args, hv, d)
    print(f"{d:4.0f}  {law:8.3f}  {absorbed:8.3f}  {law / absorbed:7.4f}"
          f"  {upward:6.3f}  {upward / (upward + absorbed):.5f}"
          f"  {ratio_n:.3f}")
print(f"Retardation coefficient R: {R:.4f}")
print(f"First correction at d, perp: {200 * kd**2 * (1 + R):.2f} %")
print(f"First correction at d, parallel: {200 * kd**2 * R:.2f} %")
print(f"Retarded/law - 1 at d, perp: "
      f"{100 * (full_5[0] * gamma0 / rate_perp - 1):.2f} %")
print(f"Retarded/law - 1 at d, parallel: "
      f"{100 * (full_5[1] * gamma0 / rate_par - 1):.2f} %")
print(f"Plasma energy, damping (rough): {plasma_eV:.1f}, {damping_eV:.2f} eV")
print(f"Fermi velocity (rough): {fermi_speed:.1e} m/s")
print(f"Nonlocal change at d: {100 * (nonlocal_5 - 1):.1f} %")
print(f"Emitter length {emitter_length:.1f} nm, upright: "
      f"{100 * (length_ratio - 1):+.2f} %")
print(f"Height spread +-{height_spread:.1f} nm: "
      f"{100 * (spread_ratio - 1):+.2f} %")
print(f"Im beta range, 10% change in Re or Im eps: "
      f"{100 * (min(varied) - 1):+.1f} to {100 * (max(varied) - 1):+.1f} %")
print(f"Thermal factor at {temperature:.0f} K: {thermal:.1e}")
print(f"hbar * mean rate: {const.hbar * rate_mean / const.e:.2e} eV")
print(f"Mesh shift, retarded integrals: {mesh_shift:.1e} (relative)")
print(f"Mesh shift, nonlocal integral: {nonlocal_shift:.1e} (relative)")
print(f"Bath test, quantum/classical rate: "
      f"{quantum_rate / classical_rate:.4f}")
print("checks complete")
```

It prints:

```
Photon energy: 2.40 eV
Vacuum wavelength: 516.6 nm
Gold permittivity (rough): -3.7 + 2.8i
Height d: 5.0 nm;  k*d: 0.06081
beta: 1.3569 + 0.3701i
Radiative lifetime (chosen): 10.0 ns
Free-space radiative rate: 1.000e+08 1/s
Transition dipole: 0.1380 e nm
Transfer rate, perpendicular: 6.172e+10 1/s
Transfer rate, parallel: 3.086e+10 1/s
Transfer rate, orientation mean: 4.114e+10 1/s
Mean transfer rate / radiative rate: 411.4
Transfer time 1/mean rate: 24.30 ps
Depth holding 90% of the absorbed power: 5.77 nm
Relative rates, orientation mean; N = nonlocal/local near field
d(nm)  law      retarded  law/ret.  upward  yield   N
   2  6428.724  6448.891   0.9969   0.310  0.00005  0.495
   5   411.438   420.593   0.9782   0.319  0.00076  0.758
  10    51.430    56.707   0.9069   0.335  0.00587  0.873
  20     6.429     9.532   0.6745   0.372  0.03754  0.935
  40     0.804     2.570   0.3127   0.460  0.15188  0.967
Retardation coefficient R: 1.8569
First correction at d, perp: 2.11 %
First correction at d, parallel: 1.37 %
Retarded/law - 1 at d, perp: 2.86 %
Retarded/law - 1 at d, parallel: 1.59 %
Plasma energy, damping (rough): 9.0, 0.07 eV
Fermi velocity (rough): 1.4e+06 m/s
Nonlocal change at d: -24.2 %
Emitter length 1.0 nm, upright: +1.01 %
Height spread +-0.5 nm: +6.15 %
Im beta range, 10% change in Re or Im eps: -12.4 to +14.0 %
Thermal factor at 300 K: 4.8e-41
hbar * mean rate: 2.71e-05 eV
Mesh shift, retarded integrals: 2.1e-14 (relative)
Mesh shift, nonlocal integral: 8.9e-13 (relative)
Bath test, quantum/classical rate: 1.0066
checks complete
```
